# Thermoelectric Efficiency, Maximum Cooling and the Half Share of Joule Heat, part 2

A thermocouple has a p leg and an n leg, each of length $L$, cross-section $A$, resistivity $\rho$ and thermal conductivity $\kappa$. What remains is to choose the load resistance for a generator and the current for a cooler. Units are SI. Properties are constant and contacts ideal unless stated otherwise.

In each leg $x$ runs from the junction at $T_0$ to the end at $T_L$, with $s=x/L$. The current $I$ is positive when it flows along $+x$ in the p leg. With $J=I/A$, the leg profile is

$$T(x)=T_0-(T_0-T_L)\frac xL+\frac{\rho J^2}{2\kappa}\,x(L-x). \tag{1}$$

The couple has $S=S_p-S_n>0$, $R=\sum\rho L/A$ and $K=\sum\kappa A/L$. The heat drawn from the bath at $T_0$, the heat given to the bath at $T_L$ and the terminal voltage are

$$Q_0=ST_0I+K(T_0-T_L)-\tfrac12I^2R,$$

$$Q_L=ST_LI+K(T_0-T_L)+\tfrac12I^2R,\qquad V=S(T_0-T_L)-IR,$$

and $Q_0-Q_L=IV$.

In a graded leg the $\tfrac12$ in $Q_0$ becomes a share $f$. Heat released at $u$, the fraction of the leg's thermal resistance counted from $x=0$, has weight $1-u$ in $f$ (the "divider"). For $\rho\propto0.5+s$ alone, $f=5/12=0.4167$.

Notation: $T_h$ and $T_c$ are the hot and cold junction temperatures, held fixed in the generator; $\Delta T=T_h-T_c>0$, $\bar T=(T_h+T_c)/2$, $z=S^2/(RK)$.

The model couple has $S_p=-S_n=200\ \mu$V/K, $\rho=10^{-5}\ \Omega\,$m, $\kappa=1.5$ W/(m K), $L=2$ mm and $A=4$ mm$^2$ in both legs, so $S=400\ \mu$V/K, $R=0.01\ \Omega$, $K=0.006$ W/K and $z=2.667\times10^{-3}$ K$^{-1}$.

The numerical checks integrate the local transport and energy equations along the legs (the "integrated system"). The closing list of values also includes earlier checks of a band model, of $f$ and of the Thomson heat.

### Generator: the matched load

Set $T_0=T_h$ and $T_L=T_c$, and call the two heat currents $Q_h$ and $Q_c$. A load $R_{\rm load}=\lambda R$ imposes $V=I\lambda R$, and equating this with $S\Delta T-IR$ gives

$$I=\frac{S\Delta T}{R(1+\lambda)},\qquad P=I^2\lambda R=\frac{S^2\Delta T^2}{R}\,\frac{\lambda}{(1+\lambda)^2}.$$

The derivative of $\lambda/(1+\lambda)^2$ is $(1-\lambda)/(1+\lambda)^3$, positive below $\lambda=1$ and negative above, so at fixed junction temperatures the power is largest for the matched load, $P_{\max}=S^2\Delta T^2/(4R)$. For the model couple between 500 K and 300 K the open-circuit voltage is $S\Delta T=0.08$ V and $P_{\max}=0.08^2/(4\times0.01)=0.16$ W.

The efficiency is $\eta=P/Q_h$. The simplest case is a weak thermoelectric, in which $Q_h$ is dominated by the leak $K\Delta T$, which does not depend on the load. Then the best efficiency occurs at the best power, $\eta\approx P_{\max}/(K\Delta T)=z\Delta T/4$. This is the limit against which the general result is tested. Before optimising, the second law gives a bound. The entropy delivered to the cold bath minus that taken from the hot bath is

$$\frac{Q_c}{T_c}-\frac{Q_h}{T_h}=(SI-SI)+K\Delta T\left(\frac1{T_c}-\frac1{T_h}\right)+\frac{I^2R}2\left(\frac1{T_c}+\frac1{T_h}\right).$$

The Peltier terms carry the same entropy current $SI$ in and out, and the other two terms are positive. Hence $Q_c/Q_h>T_c/T_h$, and $\eta=1-Q_c/Q_h$ lies below the Carnot value $\eta_C=\Delta T/T_h$.

### Generator: the best efficiency

Each term of $\eta=I^2\lambda R/(ST_hI+K\Delta T-\tfrac12I^2R)$ is divided by the common factor $S^2\Delta T\,T_h/[R(1+\lambda)^2]$. The numerator $S^2\Delta T^2\lambda/[R(1+\lambda)^2]$ becomes $\eta_C\lambda$. The Peltier term $S^2T_h\Delta T/[R(1+\lambda)]$ becomes $1+\lambda$. The leak $K\Delta T$ becomes $KR(1+\lambda)^2/(S^2T_h)=(1+\lambda)^2/(zT_h)$. The Joule term $S^2\Delta T^2/[2R(1+\lambda)^2]$ becomes $\eta_C/2$. Therefore

$$\eta(\lambda)=\frac{\eta_C\lambda}{D(\lambda)},\qquad D=1+\lambda+\frac{(1+\lambda)^2}{zT_h}-\frac{\eta_C}2 . \tag{7}$$

The couple enters through $z$ alone, and $D>0$ because $\eta_C<1$. The derivative is $d\eta/d\lambda=\eta_C(D-\lambda D')/D^2$ with $D'=1+2(1+\lambda)/(zT_h)$. In the bracket the terms $\lambda$ cancel, and the terms in $1/(zT_h)$ share a factor $1+\lambda$:

$$D-\lambda D'=1-\frac{\eta_C}2+\frac{(1+\lambda)(1+\lambda-2\lambda)}{zT_h}=1-\frac{\eta_C}2+\frac{1-\lambda^2}{zT_h}.$$

This falls steadily with $\lambda$ from a positive value at $\lambda=0$, so it has one positive root, and that root is the maximum of $\eta$. Multiplying by $zT_h$ and using $T_h\eta_C=\Delta T$,

$$\lambda^2=1+z\left(T_h-\frac{\Delta T}2\right)=1+z\bar T\equiv M^2. \tag{8}$$

The mean temperature appears because the Joule share is one half. With a share $f$ the last term of $D$ is $f\eta_C$, and the same steps give $\lambda^2=1+z(T_h-f\Delta T)$.

At the root $D=MD'$, so $\eta_{\max}=\eta_C/D'(M)$. To simplify $D'$, eliminate $z$ through $z=(M^2-1)/\bar T$:

$$\frac{2(1+M)}{zT_h}=\frac{2\bar T(1+M)}{T_h(M-1)(M+1)}=\frac{1+T_c/T_h}{M-1}.$$

Then $D'(M)=(M-1+1+T_c/T_h)/(M-1)$, and

$$\eta_{\max}=\frac{\Delta T}{T_h}\,\frac{M-1}{M+T_c/T_h},\qquad M=\sqrt{1+z\bar T},\qquad R_{\rm load}=MR. \tag{9}$$

For $z\bar T\ll1$, $M-1\approx z\bar T/2$ and the denominator tends to $1+T_c/T_h=2\bar T/T_h$, so $\eta_{\max}\to(\Delta T/T_h)(z\bar T/2)(T_h/2\bar T)=z\Delta T/4$ with $M\to1$, the weak case found above. In the opposite direction, $1-\eta_{\max}/\eta_C=(1+T_c/T_h)/(M+T_c/T_h)$, which is positive, decreases as $M$ grows and vanishes as $z\to\infty$. The efficiency thus rises monotonically with $z$ toward the Carnot value, and the remaining gap closes as $(z\bar T)^{-1/2}$. The best load exceeds the matched load because a larger load lowers the current and with it the Peltier heat $ST_hI$ drawn from the source, while near $\lambda=1$ the power changes only in second order in $\lambda-1$.

For the model couple $z\bar T=2.667\times10^{-3}\times400=1.0667$, $M=\sqrt{2.0667}=1.4376$, $R_{\rm load}=0.014376\ \Omega$ and $I=0.08/(0.01\times2.4376)=3.282$ A. The hot-junction balance is

$$Q_h=0.6564+1.2-0.0539=1.8025\ {\rm W},$$

made of the Peltier term, the leak $0.006\times200$ W and half the Joule heat. The cold-junction balance is $Q_c=0.3938+1.2+0.0539=1.6477$ W, and the difference is $P=0.1548$ W. The ratio $0.1548/1.8025=0.0859$ agrees with (9), $0.4\times0.4376/(1.4376+0.6)=0.0859$, that is 8.6 per cent against a Carnot value of 40 per cent. At the matched load (7) gives $0.4/(2+4/1.3333-0.2)=0.0833$, with $zT_h=2.667\times10^{-3}\times500=1.3333$. The decision posed at the start is therefore a modest one for this couple: moving from $\lambda=1$ to $\lambda=M$ multiplies the efficiency by $0.0859/0.0833=1.03$ and the power by $0.1548/0.16=0.97$. In the numerical check the first-order system is integrated for both legs and $P/Q_h$ is maximised over the current without use of (7); the maximum, $0.0859035$, agrees with (9) within a relative tolerance of $10^{-8}$, and its position agrees with (8) within $10^{-4}$, the looser figure reflecting the flatness of a maximum.

The net conduction at the hot end is $K\Delta T-\tfrac12I^2R=1.146$ W, directed away from the hot junction. The Joule heat only bends the profile, by 2.24 K at mid-leg out of 200 K. The sign is general at the optimum. Inserting $I$, the condition $K\Delta T>\tfrac12I^2R$ reads $2(1+\lambda)^2>z\Delta T$, and at $\lambda=M$ we have $2(1+M)^2>2M^2=2+z(T_h+T_c)>z\Delta T$. The term $-\tfrac12I^2R$ in $Q_h$ is a reduction of the leak, produced by the flattening of the profile near the hot end.

### Cooler: fixed junction temperatures

Now set $T_0=T_c$ and $T_L=T_h$, with $I>0$, so that the current in the p leg flows away from the cold junction. The heat drawn from the cold side is

$$Q_c=ST_cI-\tfrac12I^2R-K\Delta T, \tag{10}$$

and $V=-(S\Delta T+IR)$ is negative, so the supply delivers the power $W=I(S\Delta T+IR)$ and the hot side receives $Q_h=Q_c+W$. At $I=0$, (10) is the leak $-K\Delta T$ into the cold side. The pumping is linear in $I$ and the loss is quadratic, so there is a best current. Completing the square,

$$Q_c=-\frac R2\left(I-\frac{ST_c}R\right)^2+\frac{S^2T_c^2}{2R}-K\Delta T,$$

which is verified by expanding the bracket: $-\tfrac12RI^2+ST_cI-S^2T_c^2/(2R)$. The first term is never positive, so with $S^2/R=zK$

$$Q_{c,\max}=K\left(\tfrac12zT_c^2-\Delta T\right)\qquad\text{at}\qquad I=\frac{ST_c}R . \tag{11}$$

At this current the Peltier term is $S^2T_c^2/R=I^2R$, and the Joule share takes away half of it. For the model couple with $T_h=300$ K and $T_c=280$ K, $I=4\times10^{-4}\times280/0.01=11.2$ A, $zT_c^2/2=104.53$ K, and $Q_{c,\max}=0.006\times(104.53-20)=0.5072$ W, which the numerical maximisation reproduces. The 104.53 K in this line is not a temperature difference that can be reached with the hot side at 300 K; it is the difference at which the best pumping at $T_c=280$ K would fall to zero, which needs a hot side at $280+104.53=384.53$ K.

"Best" here means the most heat drawn from the cold side, not the most heat per unit of work. At 11.2 A the supply delivers $W=11.2\times(0.008+0.112)=1.344$ W, so $Q_c/W=0.38$. At 2.4 A the same couple draws only $Q_c=0.2688-0.0288-0.12=0.12$ W, but with $W=2.4\times(0.008+0.024)=0.0768$ W the ratio is 1.56. A cooler that need not run at its limit therefore gets more heat per unit of work at a current below $ST_c/R$, but only down to a point. For these temperatures the ratio peaks near 2.4 A. At 1.2 A it has fallen to $0.0072/0.024=0.30$, and below about 1.13 A the leak $K\Delta T$ wins and $Q_c$ is negative.

### Cooler: the lowest temperature

A cold junction can be held at $T_c$ against a heat load $Q_c\ge0$ only if (11) is not negative. The limit is reached with no load,

$$\Delta T_{\max}=\tfrac12zT_c^2, \tag{12}$$

where $T_c$ is the temperature actually reached. In practice $T_h$ is fixed and $T_c$ responds to the current, so the argument at fixed $T_c$ needs a check. Setting $Q_c=0$ in (10) and writing $\Delta T=T_h-T_c$ gives $T_c(K+SI)=KT_h+\tfrac12I^2R$, so

$$T_c(I)=\frac{KT_h+\tfrac12I^2R}{K+SI},\qquad \frac{dT_c}{dI}=\frac{N(I)}{(K+SI)^2},$$

$$N=IR(K+SI)-S\left(KT_h+\tfrac12I^2R\right)=(K+SI)(IR-ST_c).$$

The last form uses the expression for $T_c$. Expanded, $N=\tfrac12SRI^2+KRI-SKT_h$, which is negative at $I=0$ and increases for $I>0$. It has one positive root, $T_c$ falls before it and rises after it, and at the root $IR=ST_c$, the current of (11). Inserting this current into $Q_c=0$ gives $K\Delta T=S^2T_c^2/R-S^2T_c^2/(2R)$, which is (12). With $\Delta T=T_h-T_c$, (12) is the quadratic $\tfrac12zT_c^2+T_c-T_h=0$, whose positive root is

$$T_c=\frac{\sqrt{1+2zT_h}-1}{z}. \tag{13}$$

For $zT_h\ll1$ the expansion $\sqrt{1+a}\approx1+a/2-a^2/8$ with $a=2zT_h$ gives $T_c\approx T_h-zT_h^2/2$, so (12) with $T_h$ in place of $T_c$ is correct to leading order in $zT_h$. For $zT_h\gg1$, $T_c\approx\sqrt{2T_h/z}$, which stays positive: the Peltier current is proportional to $T_c$ and weakens as the junction cools. Differentiating the quadratic gives $dT_c/dz=-\tfrac12T_c^2/(1+zT_c)<0$, so a larger $z$ gives a lower $T_c$.

For the model couple at $T_h=300$ K, $2zT_h=1.6$, $\sqrt{2.6}=1.61245$, and $T_c=0.61245/(2.667\times10^{-3})=229.7$ K, or $-43.5\,^\circ$C. Then $\Delta T_{\max}=70.3$ K and $I=4\times10^{-4}\times229.67/0.01=9.187$ A. Using $T_h$ in (12) would give $2.667\times10^{-3}\times300^2/2=120$ K, since $zT_h$ is not small here. The numerical check finds $T_c$ from $Q_c=0$ on the integrated legs for each current, minimises over the current and obtains 229.669 K, the value of (13).

The factor $\tfrac12$ in (12) can be traced. With a share $f$ at the cold junction, $Q_c=ST_cI-fI^2R-K\Delta T$ is largest at $I=ST_c/(2fR)$, where it equals $S^2T_c^2/(4fR)-K\Delta T$, so

$$\Delta T_{\max}=\frac{zT_c^2}{4f}.$$

The 4 comes from maximising a quadratic and the $f$ from the divider; $f=\tfrac12$ gives (12). The graded leg tests this. A single p leg with constant $S$ and $\rho\propto0.5+s$ (an idealisation, since grading a real leg by doping changes $S$ as well), the low resistivity at the cold end and the same mean resistivity, has the same $R$ and $K$ as a uniform leg, hence $z=S_p^2/(\rho\kappa)=2.667\times10^{-3}$ K$^{-1}$, and $f=0.4167$. The integrated leg, treated with an ideal return path, reaches 221.5 K, a difference of 78.5 K, and the formula gives $2.667\times10^{-3}\times221.5^2/(4\times0.4167)=78.5$ K. The same reasoning covers an electrical contact resistance $r_c$ at the cold junction. It is a sheet source at $u=0$ with weight one, so $\tfrac12R$ in (10) becomes $\tfrac12R+r_c$ and $\Delta T_{\max}=S^2T_c^2/[2K(R+2r_c)]$: a cold contact counts twice as much as the same resistance spread along the legs. A contact at the hot junction has weight zero: at fixed $T_h$ it leaves $Q_c$ unchanged and adds its Joule heat to the input power and to the heat rejected at the hot side.

### Where the heat flows at maximum cooling

At the point (12), $K\Delta T=S^2T_c^2/(2R)=\tfrac12I^2R$. The conducted parts of the two junction currents, counted along $+x$ from cold to hot, are then

$$-K\Delta T-\tfrac12I^2R=-I^2R\quad(\text{cold end}),\qquad -K\Delta T+\tfrac12I^2R=0\quad(\text{hot end}).$$

In the net flow the whole Joule heat arrives at the cold junction, and the summed conduction at the hot junction vanishes. For legs with equal $\rho$, equal $\kappa$ and equal shape, (1) with $\rho J^2L^2/(2\kappa)=I^2R/(2K)=\Delta T$ becomes $T=T_c+\Delta T(2s-s^2)=T_h-\Delta T(1-s)^2$, a parabola with its vertex at the hot end. This does not contradict the half share. The Joule term sends $\tfrac12I^2R$ to each end, and the linear term carries $K\Delta T$ from the hot end to the cold end, which at this current is the same amount. In the model couple $K\Delta T=\tfrac12I^2R=0.4220$ W, the conduction into the cold junction is 0.8440 W and balances the Peltier current $ST_cI=0.8440$ W, and the conduction at the hot junction is zero within $10^{-8}$ W in the integrated system. The supply voltage is $S\Delta T+IR=S\Delta T+ST_c=ST_h$, so $W=ST_hI=4\times10^{-4}\times300\times9.187=1.102$ W. With $Q_c=0$ this equals $Q_h$, which is then purely the Peltier current at the hot junction, consistent with the vanishing conduction there.

### Choosing the leg shapes

Both $\eta_{\max}$ and $\Delta T_{\max}$ at fixed bath temperatures increase with $z$, so the geometry should minimise $RK$. Let $a=A/L$ for each leg and $g=a_n/a_p$. Multiplying out,

$$RK=\left(\frac{\rho_p}{a_p}+\frac{\rho_n}{a_n}\right)(\kappa_pa_p+\kappa_na_n)=\rho_p\kappa_p+\rho_n\kappa_n+\rho_p\kappa_n\,g+\frac{\rho_n\kappa_p}{g}.$$

The overall scale of $a$ has cancelled; it sets the current and the power and leaves $z$ alone. The derivative $\rho_p\kappa_n-\rho_n\kappa_p/g^2$ vanishes at $g^2=\rho_n\kappa_p/(\rho_p\kappa_n)$, and the second derivative $2\rho_n\kappa_p/g^3$ is positive. At this point each of the last two terms equals $\sqrt{\rho_p\kappa_p\rho_n\kappa_n}$, the sum is a perfect square, and

$$z=\frac{(S_p-S_n)^2}{\left(\sqrt{\rho_p\kappa_p}+\sqrt{\rho_n\kappa_n}\right)^2}. \tag{14}$$

For legs with equal $\rho$, equal $\kappa$ and opposite $S$, $g=1$ and $z=(2S_p)^2/(4\rho\kappa)=S_p^2/(\rho\kappa)$, the value for one leg, which is the case of the model couple. The optimum has a meaning in terms of the profile. The Joule term of (1) has amplitude $I^2R_{\rm leg}/(2K_{\rm leg})$ with $R_{\rm leg}/K_{\rm leg}=\rho/(\kappa a^2)$, and equating this ratio for the two legs gives $a_n^2/a_p^2=\rho_n\kappa_p/(\rho_p\kappa_n)$, the optimal $g^2$. At the best geometry the two legs have the same temperature as a function of $s$, so the gradient at the hot end of the unloaded cooler at its limit vanishes in each leg separately; for other shapes the sum of the two conducted currents vanishes while each is nonzero.

The test keeps the model p leg and takes an n leg of equal length with $S_n=-150\ \mu$V/K, $\rho_n=2\times10^{-5}\ \Omega\,$m and $\kappa_n=1.0$ W/(m K). The formula gives $g=\sqrt{2\times10^{-5}\times1.5/(10^{-5}\times1.0)}=1.732$, and (14) gives $z=1.759\times10^{-3}$ K$^{-1}$. Maximising the efficiency of the integrated couple over the current and the area ratio together, between 500 K and 300 K, returns $g=1.732$ and $\eta_{\max}=0.0641$, in agreement with (9) evaluated at this $z$.

## Values computed for the example and the checks

```
band model mu/kBT = 0.5
band model S (open circuit) = -2.03926 kB/e
band model Pi/T (isothermal) = -2.03926 kB/e
band model S = -175.73 uV/K
leg S_p = -S_n = 200 uV/K
rho = 1e-05 ohm m
kappa = 1.5 W/(m K)
L = 2 mm
A = 4 mm^2
couple S = 400 uV/K
R = 0.01 ohm
K = 0.006 W/K
z = 0.00266667 1/K
point source at x/L = 0.30: share to x=0 0.7000, to x=L 0.3000
f uniform leg = 0.5
f taper A(0.5+2s) = 0.5
f kappa(0.5+s), rho/(0.5+s) = 0.5
f rho(0.5+s) only = 0.416667
f kappa(0.5+s) only = 0.410239
Thomson heat, dS/dT = 0.2 uV/K^2, I = 3 A, 500-300 K: 0.048 W
generator Th = 500 K, Tc = 300 K
z Tmean = 1.06667
M = 1.43759
Carnot = 0.4
open-circuit voltage = 0.08 V
R_load = 0.0143759 ohm
I = 3.28193 A
Peltier hot S Th I = 0.656386 W
Peltier cold S Tc I = 0.393832 W
K dT = 1.2 W
I^2 R/2 = 0.0538553 W
net conduction at hot end = 1.14614 W
Q_h = 1.80253 W
Q_c = 1.64769 W
P = 0.154844 W
mid-leg bump = 2.24397 K
eta_max formula = 0.0859035
eta_max numerical = 0.0859035
max power = 0.16 W
eta at max power = 0.0833333
unequal n leg: S = -150 uV/K, rho = 2e-05 ohm m, kappa = 1.0 W/(m K)
g formula = 1.7321, g numerical = 1.7321
unequal couple z = 0.00175902 1/K, eta_max = 0.0640814
cooler Th = 300 K
sqrt(1+2 z Th) = 1.61245
Tc min = 229.669 K = -43.48 degC
Tc min numerical = 229.669 K
dT_max = z Tc^2/2 = 70.3307 K
I = 9.18677 A
Peltier S Tc I = 0.843968 W
I^2 R/2 = 0.421984 W
K dT = 0.421984 W
net conduction into cold junction = 0.843968 W
|net conduction at hot junction| = 0.000000 W
electrical input = 1.10241 W
at Tc = 280 K: I = 11.2 A, z Tc^2/2 = 104.53 K, Qc_max = 0.5072 W
graded rho leg, low rho at cold end: Tc = 221.500 K, dT_max = 78.500 K
```
